# Why Lower Compensation Cuts Drift Resistance at Fixed Ideal Blocking: a numerical check

```python
"""
Result under test: in an n-type drift layer with donor density D and acceptor
density A, lowering D and A by the same amount leaves ideal breakdown unchanged
(it follows D-A) but lowers resistance (ions that scatter number n+2A, and the
free-electron density n itself rises when A falls).
Densities are in cm^-3, fields in V/cm, temperatures in K, energies in eV at the
interface; scattering is evaluated in atomic units.
Material parameters are round values in the rough regime of GaN.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq
from scipy.special import expn, gamma, roots_genlaguerre, spherical_jn, spherical_yn

BOHR_CM = const.value("Bohr radius") * 100
HARTREE_EV = const.value("Hartree energy in eV")
MOBILITY_AU = const.e * const.value("atomic unit of time") / const.m_e * 1e4
KB_EV = const.k / const.e
Q = const.e

MASS, HOLE_MASS, EPS = 0.20, 1.5, 9.5
GAP, DONOR_DEPTH, ACCEPTOR_HEIGHT = 3.4, 0.020, 0.90
LATTICE_MOBILITY_300, LATTICE_POWER = 1200.0, -2.0
ION_A, ION_B = 4.0e6, 1.8e7          # impact ionization: A exp(-B/field)
EPS_CM = EPS * const.epsilon_0 / 100  # F/cm
HEAVY = (6.0e16, 5.0e16)
LIGHT = (1.5e16, 0.5e16)
NET = HEAVY[0] - HEAVY[1]


def effective_dos(temp=300.0, mass=MASS):
    thermal = KB_EV * temp / HARTREE_EV
    return 2 * (mass * thermal / (2 * np.pi))**1.5 / BOHR_CM**3


def donor_constant(temp=300.0, mass=MASS):
    return effective_dos(temp, mass) / 2 * np.exp(-DONOR_DEPTH / (KB_EV * temp))


def free_electrons(donors, acceptors, temp=300.0, mass=MASS):
    n1 = donor_constant(temp, mass)
    p = acceptors + n1
    net = donors - acceptors
    return 2 * n1 * net / (p + np.sqrt(p * p + 4 * n1 * net))


def relaxation_time(k, electrons, ions, temp=300.0, mass=MASS,
                    lattice=LATTICE_MOBILITY_300, spacing_cutoff=False,
                    strength=1.0):
    """Relaxation time in atomic units at wave number k."""
    thermal = KB_EV * temp / HARTREE_EV
    if spacing_cutoff:
        half_spacing = 0.5 * (ions * BOHR_CM**3)**(-1 / 3)
        log_factor = np.log1p((half_spacing * EPS * k**2 / mass)**2)
    else:
        beta2 = 4 * np.pi * electrons * BOHR_CM**3 / (EPS * thermal)
        b = 4 * k**2 / beta2
        log_factor = np.log1p(b) - b / (1 + b)
    ion_rate = (2 * np.pi * ions * strength * BOHR_CM**3 * mass
                * log_factor / (EPS**2 * k**3))
    lattice_rate = MOBILITY_AU / (mass * lattice)
    return 1 / (ion_rate + lattice_rate)


NODES, WEIGHTS = roots_genlaguerre(80, 1.5)


def mobility(donors, acceptors, temp=300.0, mass=MASS, lattice=None, **options):
    if lattice is None:
        lattice = LATTICE_MOBILITY_300 * (temp / 300)**LATTICE_POWER
    n = free_electrons(donors, acceptors, temp, mass)
    k = np.sqrt(2 * mass * KB_EV * temp / HARTREE_EV * NODES)
    tau = relaxation_time(k, n, n + 2 * acceptors, temp, mass, lattice, **options)
    return MOBILITY_AU / mass * np.sum(WEIGHTS * tau) / gamma(2.5)


def breakdown(net):
    """Voltage, peak field and width from the depletion formulas."""
    slope = Q * net / EPS_CM
    peak = brentq(lambda f: ION_A * f * expn(2, ION_B / f) / slope - 1, 5e5, 2e7)
    return peak**2 / (2 * slope), peak, peak / slope


def breakdown_with_statistics(donors, acceptors):
    """Integrate Poisson's equation with donor filling and electron tail."""
    kt = KB_EV * 300
    n0, n1 = free_electrons(donors, acceptors), donor_constant()
    potential = np.geomspace(1e-4, 5000, 50000)
    n = n0 * np.exp(-potential / kt)
    charge = donors / (1 + n / n1) - acceptors - n
    field2 = 2 * Q / EPS_CM * cumulative_trapezoid(charge, potential, initial=0)
    field = np.sqrt(np.maximum(field2, 1.0))
    ionization = cumulative_trapezoid(ION_A * np.exp(-ION_B / field) / field,
                                      potential, initial=0)
    index = np.searchsorted(ionization, 1.0)
    voltage = np.interp(1.0, ionization[index-1:index+1], potential[index-1:index+1])
    distance = cumulative_trapezoid(1 / field, potential, initial=0)
    length = np.interp(voltage, potential, distance) - np.interp(1.0, potential, distance)
    return voltage, length


def resistance(donors, acceptors, width, temp=300.0, mass=MASS, **options):
    """Specific resistance in milliohm cm^2."""
    n = free_electrons(donors, acceptors, temp, mass)
    return 1e3 * width / (Q * n * mobility(donors, acceptors, temp, mass, **options))


def transport_cross_section(charge, k, kappa):
    """Partial-wave result for 2*charge*exp(-kappa*r)/r, effective Bohr units."""
    h = 0.02
    l = np.arange(int(7 * k / kappa) + 2)
    count = int(14 / (kappa * h))
    r = h * np.arange(1, count + 1)
    yukawa = 2 * charge * np.exp(-kappa * r) / r
    centrifugal = l * (l + 1.0)

    def numerov_term(i):
        return h*h / 12 * (centrifugal / r[i]**2 + yukawa[i] - k*k)

    ratio = np.ones(len(l))
    term = numerov_term(0)
    with np.errstate(all="ignore"):
        for i in range(count - 1):
            following = numerov_term(i + 1)
            updated = (2 + 10 * term) / (1 - term) - 1 / ratio
            if i <= l[-1]:
                series = ((r[i+1] / r[i])**(l + 1)
                          * (1 + charge * r[i+1] / (l + 1))
                          / (1 + charge * r[i] / (l + 1)))
                start = series * (1 - following) / (1 - term)
                updated = np.where(l >= i, start, updated)
            ratio = updated
            previous, term = term, following
    wave_ratio = ratio * (1 - previous) / (1 - term)
    x1, x2 = k * r[-2], k * r[-1]
    top = x2 * spherical_jn(l, x2) - wave_ratio * x1 * spherical_jn(l, x1)
    bottom = x2 * spherical_yn(l, x2) - wave_ratio * x1 * spherical_yn(l, x1)
    phase = np.arctan(top / bottom)
    return 4 * np.pi / k**2 * np.sum((l[:-1] + 1) * np.sin(phase[:-1] - phase[1:])**2)


# Blocking: compare depletion formulas with the full charge distribution.
voltage, peak_field, width = breakdown(NET)
stat_heavy = breakdown_with_statistics(*HEAVY)
stat_light = breakdown_with_statistics(*LIGHT)
for measured, length in (stat_heavy, stat_light):
    assert abs(measured / voltage - 1) < 2e-4
    assert abs(length / (width * (1 - np.sqrt(1 / voltage))) - 1) < 1e-3
assert abs(stat_heavy[0] - stat_light[0]) < 0.1
stat_half = breakdown_with_statistics(HEAVY[0] / 2, HEAVY[1] / 2)
assert stat_half[0] > 1.2 * voltage

# Neutrality: Fermi-Dirac occupations, including the acceptor occupation.
def fermi_density(eta):
    integral = quad(lambda t: 2*t*t / (1 + np.exp(t*t - eta)), 0, 8)[0]
    return effective_dos() * 2 / np.sqrt(np.pi) * integral

kt300 = KB_EV * 300
for donors, acceptors in (HEAVY, LIGHT):
    def imbalance(eta):
        plus = donors / (1 + 2 * np.exp(eta + DONOR_DEPTH / kt300))
        minus = acceptors / (1 + 4*np.exp((ACCEPTOR_HEIGHT-GAP)/kt300 - eta))
        return fermi_density(eta) + minus - plus
    exact_n = fermi_density(brentq(imbalance, -30, 5))
    assert abs(exact_n / free_electrons(donors, acceptors) - 1) < 5e-3

# Fixed net doping: carrier density and mobility fall with compensation.
scan = np.linspace(0, 1e17, 41)
scan_n = free_electrons(scan + NET, scan)
scan_mu = np.array([mobility(a + NET, a) for a in scan])
assert np.all(np.diff(scan_n) < 0) and np.all(np.diff(scan_mu) < 0)
assert np.all(np.diff(scan_n + 2 * scan) / np.diff(scan) > 1.5)
assert np.all(np.diff(scan_n) / np.diff(scan) > -0.5)

# Random signed ions: the scattered intensity counts squares of charges.
rng = np.random.default_rng(12)
sample_donors, sample_acceptors, draws = 30, 25, 4000
donor_sites = rng.random((draws, sample_donors, 3))
acceptor_sites = rng.random((draws, sample_acceptors, 3))
direction = rng.normal(size=acceptor_sites.shape)
direction /= np.linalg.norm(direction, axis=2)[:, :, None]
paired_sites = donor_sites[:, :sample_acceptors] + 0.02 * direction

def scattered_intensity(negative_sites):
    values = []
    for axis in range(3):
        for order in (1, 2):
            wave = 2j * np.pi * order
            amplitude = (np.exp(wave * donor_sites[:, :, axis]).sum(1)
                         - np.exp(wave * negative_sites[:, :, axis]).sum(1))
            values.append(np.mean(abs(amplitude)**2))
    return np.mean(values)

random_intensity = scattered_intensity(acceptor_sites)
paired_intensity = scattered_intensity(paired_sites)
assert abs(random_intensity / (sample_donors + sample_acceptors) - 1) < 0.04
assert paired_intensity < 0.5 * random_intensity

# Scattering: weak-coupling partial waves test the Born relaxation time.
n_heavy, n_light = free_electrons(*HEAVY), free_electrons(*LIGHT)
ions_heavy, ions_light = n_heavy + 2*HEAVY[1], n_light + 2*LIGHT[1]
thermal_au = kt300 / HARTREE_EV
k_test = np.sqrt(2 * MASS * 3 * thermal_au)
bohr_eff = EPS / MASS
debye = np.sqrt(EPS * thermal_au / (4*np.pi*n_heavy*BOHR_CM**3))
k_scaled, kappa_scaled = k_test * bohr_eff, bohr_eff / debye
tau_born = relaxation_time(k_test, n_heavy, ions_heavy, lattice=np.inf)
sigma_born = MASS / (tau_born*ions_heavy*BOHR_CM**3*k_test) / bohr_eff**2
weak = 0.05
weak_mean = 0.5 * sum(transport_cross_section(s * weak, k_scaled, kappa_scaled)
                      for s in (-1, 1)) / weak**2
assert abs(weak_mean / sigma_born - 1) < 0.02
donor_ratio = transport_cross_section(-1, k_scaled, kappa_scaled) / sigma_born
acceptor_ratio = transport_cross_section(1, k_scaled, kappa_scaled) / sigma_born
assert 0.7 < donor_ratio < 1.3 and 0.7 < acceptor_ratio < 1.3

# Mobility: sum the Boltzmann current over a three-dimensional k grid.
axis = (np.arange(90) - 44.5) * (12 / 90)
gx, gy, gz = np.meshgrid(axis, axis, axis, indexing="ij")
g2 = gx**2 + gy**2 + gz**2
unit_k = np.sqrt(2 * MASS * thermal_au)
population = np.exp(-g2)
for case, n, ions in ((HEAVY, n_heavy, ions_heavy), (LIGHT, n_light, ions_light)):
    tau_grid = relaxation_time(unit_k * np.sqrt(g2), n, ions)
    velocity2 = (unit_k * gx / MASS)**2
    grid_mu = (MOBILITY_AU * np.sum(velocity2*tau_grid*population)
               / (thermal_au*np.sum(population)))
    assert abs(grid_mu / mobility(*case) - 1) < 5e-3

mu_heavy, mu_light = mobility(*HEAVY), mobility(*LIGHT)
r_heavy, r_light = resistance(*HEAVY, width), resistance(*LIGHT, width)
r_clean = resistance(NET, 0.0, width)
assert r_clean < r_light < r_heavy

# Effects outside the basic model, for the same two layers.
def resistance_ratio(**options):
    return resistance(*LIGHT, width, **options) / resistance(*HEAVY, width, **options)

def ion_strength(case):
    n = free_electrons(*case)
    return (donor_ratio*(n+case[1]) + acceptor_ratio*case[1]) / (n+2*case[1])

ratio_waves = (resistance(*LIGHT, width, strength=ion_strength(LIGHT))
               / resistance(*HEAVY, width, strength=ion_strength(HEAVY)))
ratio_spacing = resistance_ratio(spacing_cutoff=True)
ratio_hot = resistance_ratio(temp=425.0)
ratio_mass = resistance_ratio(mass=0.22)
assert max(ratio_waves, ratio_spacing, ratio_hot, ratio_mass) < 1

field_au = peak_field * BOHR_CM / HARTREE_EV
tunnel_exponent = (np.pi / (2*np.sqrt(2)) * np.sqrt(MASS)
                   * (GAP/HARTREE_EV)**1.5 / field_au)
# Independent integral of the symmetric two-band evanescent wave number.
gap_au = GAP / HARTREE_EV
action = quad(lambda e: 2*np.sqrt(2*MASS*max(gap_au**2/4-e*e, 0)/gap_au),
              -gap_au/2, gap_au/2)[0] / field_au
assert abs(action / tunnel_exponent - 1) < 1e-5
emission_ratio = ((MASS/HOLE_MASS)**1.5
                  * np.exp(-(GAP-2*ACCEPTOR_HEIGHT)/kt300))

# Median microscopic field from discrete random ions in a depleted layer.
trials, ion_count = 1500, 600
radius = (3*ion_count/(4*np.pi))**(1/3) * rng.random((trials, ion_count))**(1/3)
unit = rng.normal(size=(trials, ion_count, 3))
unit /= np.linalg.norm(unit, axis=2)[:, :, None]
sign = np.where(rng.random((trials, ion_count)) < HEAVY[0]/sum(HEAVY), 1, -1)
field_vectors = np.sum(unit * (sign/radius**2)[:, :, None], axis=1)
median_field = (np.median(np.linalg.norm(field_vectors, axis=1))
                * Q / (4*np.pi*EPS_CM) * sum(HEAVY)**(2/3))


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Electron mass", MASS, "m_e")
show("Relative permittivity", EPS)
show("Band gap", GAP, "eV")
show("Donor depth", DONOR_DEPTH, "eV")
show("Acceptor above valence edge", ACCEPTOR_HEIGHT, "eV")
show("Lattice mobility, 300 K", LATTICE_MOBILITY_300, "cm2/Vs")
show("Lattice mobility temperature power", LATTICE_POWER)
show("Ionization prefactor", ION_A, "cm^-1")
show("Ionization field constant", ION_B/1e6, "MV/cm")
show("Net doping", NET, "cm^-3")
show("Breakdown voltage, formula", voltage, "V", 6)
show("Peak field at breakdown", peak_field/1e6, "MV/cm", 4)
show("Depletion width", width*1e7, "nm")
show("Full-statistics voltage, heavy", stat_heavy[0], "V", 7)
show("Full-statistics voltage, light", stat_light[0], "V", 7)
show("Voltage after halving both", stat_half[0], "V")
for name, case, n, ions, mu, res in (
        ("Heavy", HEAVY, n_heavy, ions_heavy, mu_heavy, r_heavy),
        ("Light", LIGHT, n_light, ions_light, mu_light, r_light)):
    show(name + " donors", case[0], "cm^-3")
    show(name + " acceptors", case[1], "cm^-3")
    show(name + " free electrons", n, "cm^-3", 4)
    show(name + " charged ions", ions, "cm^-3", 4)
    show(name + " ion-only mobility", mobility(*case, lattice=np.inf), "cm2/Vs", 4)
    show(name + " total mobility", mu, "cm2/Vs", 4)
    show(name + " resistance", res, "mohm cm2", 4)
show("Resistance ratio light/heavy", r_light/r_heavy, digits=4)
show("Carrier factor in ratio", n_heavy/n_light, digits=4)
show("Mobility factor in ratio", mu_heavy/mu_light, digits=4)
show("Uncompensated resistance", r_clean, "mohm cm2", 4)
show("Random-ion intensity (30 D, 25 A)", random_intensity, digits=4)
show("Close-pair intensity (30 D, 25 A)", paired_intensity, digits=4)
show("Donor cross section / Born at 3kT", donor_ratio, digits=4)
show("Acceptor cross section / Born at 3kT", acceptor_ratio, digits=4)
show("Resistance ratio, partial-wave scale", ratio_waves, digits=4)
show("Heavy Debye length", debye*BOHR_CM*1e7, "nm", 4)
show("Heavy ion spacing", ions_heavy**(-1/3)*1e7, "nm", 4)
show("Resistance ratio, spacing cutoff", ratio_spacing, digits=4)
show("Resistance ratio, 425 K", ratio_hot, digits=4)
show("Resistance ratio, mass 0.22 m_e", ratio_mass, digits=4)
show("Light electron density / band DOS", n_light/effective_dos(), digits=3)
show("Band-to-band tunnelling exponent", tunnel_exponent, digits=4)
show("Median ion field / peak field", median_field/peak_field, digits=3)
show("Acceptor electron/hole emission", emission_ratio, digits=3)
show("Heavy voltage, donors up 1 percent", breakdown(1.01*HEAVY[0]-HEAVY[1])[0], "V")
show("Heavy voltage, acceptors neutral", breakdown(HEAVY[0])[0], "V")
print("tests ok")
```

Output:

```
Electron mass: 0.2 m_e
Relative permittivity: 9.5
Band gap: 3.4 eV
Donor depth: 0.02 eV
Acceptor above valence edge: 0.9 eV
Lattice mobility, 300 K: 1200 cm2/Vs
Lattice mobility temperature power: -2
Ionization prefactor: 4e+06 cm^-1
Ionization field constant: 18 MV/cm
Net doping: 1e+16 cm^-3
Breakdown voltage, formula: 1988 V
Peak field at breakdown: 2.752 MV/cm
Depletion width: 14448 nm
Full-statistics voltage, heavy: 1988.024 V
Full-statistics voltage, light: 1988.024 V
Voltage after halving both: 3385.2 V
Heavy donors: 6e+16 cm^-3
Heavy acceptors: 5e+16 cm^-3
Heavy free electrons: 8.977e+15 cm^-3
Heavy charged ions: 1.09e+17 cm^-3
Heavy ion-only mobility: 4568 cm2/Vs
Heavy total mobility: 837.8 cm2/Vs
Heavy resistance: 1.199 mohm cm2
Light donors: 1.5e+16 cm^-3
Light acceptors: 5e+15 cm^-3
Light free electrons: 9.723e+15 cm^-3
Light charged ions: 1.972e+16 cm^-3
Light ion-only mobility: 2.554e+04 cm2/Vs
Light total mobility: 1094 cm2/Vs
Light resistance: 0.8479 mohm cm2
Resistance ratio light/heavy: 0.7072
Carrier factor in ratio: 0.9233
Mobility factor in ratio: 0.766
Uncompensated resistance: 0.8051 mohm cm2
Random-ion intensity (30 D, 25 A): 55.39
Close-pair intensity (30 D, 25 A): 5.311
Donor cross section / Born at 3kT: 0.935
Acceptor cross section / Born at 3kT: 0.8647
Resistance ratio, partial-wave scale: 0.7206
Heavy Debye length: 38.88 nm
Heavy ion spacing: 20.94 nm
Resistance ratio, spacing cutoff: 0.7884
Resistance ratio, 425 K: 0.8534
Resistance ratio, mass 0.22 m_e: 0.7066
Light electron density / band DOS: 0.00433
Band-to-band tunnelling exponent: 40.99
Median ion field / peak field: 0.00666
Acceptor electron/hole emission: 6.44e-29
Heavy voltage, donors up 1 percent: 1901.9 V
Heavy voltage, acceptors neutral: 530.54 V
tests ok
```
